# Removing the Nuclear Coulomb Singularity with a Cusp-Satisfying Correlation Factor: a numerical check

```python
# Nuclear correlation factor, atomic units internally.
# H = -1/2 lap - sum Z_A/r_A, psi = R phi, R = prod S_A(r_A), u = S'/S = u0+u1 r+u2 r^2+..
# Claim: R^-1 H R = -1/2 lap - sum u_A n_A.grad + W,
#   W = sum U2_A - sum_{A<B} u_A u_B n_A.n_B,  U2 = -(u'+u^2)/2 - (u+Z)/r.
# U2 is bounded iff u(0) = -Z; the spectrum is unchanged; symmetric with weight R^2.
# phi = r^l Y (1+c1 r+c2 r^2+c3 r^3): c1 = Z l/(l+1); for s states c2 = (U2(0)-E)/3,
#   c3 = -u2/3 - Z(Z^2+2E)/18.  Slater factor S = 1+exp(-a zeta r)/(a-1), cusp: zeta = Z.
import numpy as np, sympy as sp, mpmath as mp
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.special import gamma
from sympy.physics.hydrogen import R_nl

HA = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10
Z, A = 1.0, 3.0

def u_of(r, zeta, em1=np.expm1):
    return -A * zeta / (A + (A - 1) * em1(A * zeta * r))

def U2_of(r, Zn, zeta, em1=np.expm1):
    y = em1(A * zeta * r)
    return (0.5 * A * zeta * u_of(r, zeta, em1)
            - zeta * (A - 1) * y / (A + (A - 1) * y) / r - (Zn - zeta) / r)

def S_of(r, zeta):
    return 1 + np.exp(-A * zeta * r) / (A - 1)

# ---- symbolic: expansion of the local potential and of phi at the nucleus
r, Zs, a = sp.symbols('r Z a', positive=True)
s1, s2, s3 = sp.symbols('s1 s2 s3')
def taylor(f, n):
    return [sp.simplify(sp.diff(f, r, k).subs(r, 0) / sp.factorial(k)) for k in range(n + 1)]
def r_times_U2(S):
    return -(r * sp.diff(S, r, 2) + 2 * sp.diff(S, r)) / (2 * S) - Zs
Sgen = 1 + s1 * r + s2 * r**2 + s3 * r**3
g, ug = taylor(r_times_U2(Sgen), 2), taylor(sp.diff(Sgen, r) / Sgen, 2)
assert sp.solve(g[0], s1) == [-Zs]
assert sp.simplify((g[1] + Zs**2 / 2 + 3 * ug[1] / 2).subs(s1, -Zs)) == 0
assert sp.simplify((g[2] - Zs * ug[1] + 2 * ug[2]).subs(s1, -Zs)) == 0
Ssl = 1 + sp.exp(-a * Zs * r) / (a - 1)
gs, us = taylor(r_times_U2(Ssl), 2), taylor(sp.diff(Ssl, r) / Ssl, 2)
assert gs[0] == 0 and sp.simplify(gs[1] - Zs**2 * (1 - 3 * a / 2)) == 0
assert sp.simplify(us[1] - (a - 1) * Zs**2) == 0
assert sp.simplify(us[2] + (a - 1) * (a - 2) * Zs**3 / 2) == 0
assert sp.simplify((sp.exp(-Zs * r) / Ssl.subs(a, 2)
                    - 1 / (2 * sp.cosh(Zs * r))).rewrite(sp.exp)) == 0
exact, coef = {}, {}
for n, l in [(1, 0), (2, 0), (3, 0), (2, 1), (3, 1), (3, 2)]:
    chi = sp.simplify(R_nl(n, l, r, Zs) / r**l)
    chi = chi / chi.subs(r, 0)
    exact[n, l] = sp.lambdify(r, chi.subs(Zs, 1), 'numpy')
    c = taylor(chi / Ssl, 3 if l == 0 else 1)
    c = [sp.simplify(x / c[0]) for x in c]
    assert sp.simplify(c[1] - Zs * l / (l + 1)) == 0
    if l == 0:
        En = -Zs**2 / (2 * n**2)
        assert sp.simplify(c[2] - (gs[1] - En) / 3) == 0
        assert sp.simplify(c[3] + us[2] / 3 + Zs * (Zs**2 + 2 * En) / 18) == 0
    coef[n, l] = c
val = lambda e, av=3: float(sp.sympify(e).subs({Zs: 1, a: av}))
U20, c3_1s = val(gs[1]), val(coef[1, 0][3])
print(f"hartree = {HA:.6f} eV, bohr = {BOHR:.6f} A; Z = {Z:g}, a = {A:g}")
print(f"u0 = {val(us[0])/BOHR:.5f} 1/A, u1 = {val(us[1])/BOHR**2:.5f} 1/A^2, u2 = {val(us[2])/BOHR**3:.5f} 1/A^3")
print(f"U2(0) = {U20*HA:.4f} eV = {U20:.4f} hartree; U2'(0) = {val(gs[2])*HA/BOHR:.3f} eV/A")
for x in (0.01, 0.1, 0.5, 1.0):
    print(f"r = {x:4.2f} A: -Z/r = {-Z*BOHR/x*HA:10.3f} eV, U2 = {U2_of(x/BOHR, Z, Z)*HA:8.3f} eV")
assert np.max(np.abs(U2_of(np.logspace(-9, 1.7, 4000), Z, Z))) < abs(U20) + 1e-9
for n in (1, 2):
    print(f"{n}s: c2 = {val(coef[n,0][2])/BOHR**2:.5f} 1/A^2, c3 = {val(coef[n,0][3])/BOHR**3:.5f} 1/A^3;"
          f" a=2: c3 = {val(coef[n,0][3], 2)/BOHR**3:.5f} 1/A^3")

# ---- operator identity against numerical differentiation of R^-1 H (R f) in 3D
mp.mp.dps = 30
dist = lambda p, c: mp.sqrt(sum((p[i] - c[i])**2 for i in range(3)))
e1 = [(1, 0, 0), (0, 1, 0), (0, 0, 1)]
lap = lambda F, p: sum(mp.diff(F, p, tuple(2 * i for i in e)) for e in e1)
def by_definition(nuc, f, p):
    def R(*q):
        out = mp.mpf(1)
        for _, ze, c in nuc:
            out *= 1 + mp.exp(-A * ze * dist(q, c)) / (A - 1)
        return out
    F = lambda *q: R(*q) * f(*q)
    return (-lap(F, p) / 2 - sum(Zn / dist(p, c) for Zn, _, c in nuc) * F(*p)) / R(*p)
def by_formula(nuc, f, p):
    vec = [[u_of(dist(p, c), ze, mp.expm1) * (p[i] - c[i]) / dist(p, c) for i in range(3)]
           for _, ze, c in nuc]
    W = sum(U2_of(dist(p, c), Zn, ze, mp.expm1) for Zn, ze, c in nuc)
    W -= sum(mp.fdot(vec[i], vec[j]) for i in range(len(nuc)) for j in range(i))
    grad = [mp.diff(f, p, e) for e in e1]
    return -lap(f, p) / 2 - sum(mp.fdot(v, grad) for v in vec) + W * f(*p)
M = lambda *q: tuple(mp.mpf(x) for x in q)
ftest = lambda x, y, z: (1 + x / 2) * mp.exp(-0.3 * ((x - 0.2)**2 + y**2 + (z - 0.4)**2))
one = lambda x, y, z: mp.mpf(1)
worst = 0
for nuc in ([(1, 1, M(0, 0, 0)), (2, 2, M(0.1, 0.2, 0.6))],
            [(1, 0.5, M(0, 0, 0)), (2, 2, M(0.1, 0.2, 0.6))]):
    for p in (M(0.3, -0.2, 0.1), M(1e-6, 2e-6, -1e-6), M(0.1, 0.20001, 0.6), M(1, 1.2, -0.7)):
        worst = max(worst, abs(by_definition(nuc, ftest, p) - by_formula(nuc, ftest, p)))
assert worst < 1e-12
print(f"operator identity, largest deviation = {float(worst)*HA:.1e} eV")
eps = mp.mpf('1e-9')
assert abs(by_definition([(1, 1, M(0, 0, 0))], one, (eps, 0 * eps, 0 * eps)) - U20) < 1e-7
resid = eps * by_definition([(1, 0.5, M(0, 0, 0))], one, (eps, 0 * eps, 0 * eps))
assert abs(resid + (Z - 0.5)) < 1e-7
print(f"detuned zeta = 0.5: r*U2 at r->0 = {float(resid)*HA*BOHR:.4f} eV A")
d = 1.0 / BOHR
pair = [(1, 1, M(0, 0, 0)), (1, 1, M(0, 0, d))]
Win = by_definition(pair, one, (0 * eps, 0 * eps, eps))
Wout = by_definition(pair, one, (0 * eps, 0 * eps, -eps))
assert abs(Win - Wout - 2 * Z * abs(u_of(d, Z))) < 1e-7
print(f"pair d = 1 A: u_B(d) = {u_of(d, Z)/BOHR:.6f} 1/A, U2_B(d) = {U2_of(d, Z, Z)*HA:.4f} eV")
print(f"W inner = {float(Win)*HA:.4f} eV, outer = {float(Wout)*HA:.4f} eV, jump = {float(Win-Wout)*HA:.4f} eV")

# ---- symmetry with weight S^2, asymmetry without; f = exp(-r^2), g = exp(-r^2/2)
f_ = lambda x: np.exp(-x * x)
g_ = lambda x: np.exp(-x * x / 2)
Hf = lambda x: (-(2 * x * x - 3) + 2 * x * u_of(x, Z) + U2_of(x, Z, Z)) * f_(x)
Hg = lambda x: (-(x * x - 3) / 2 + x * u_of(x, Z) + U2_of(x, Z, Z)) * g_(x)
for pw in (2, 0):
    I = lambda p_, q_: quad(lambda x: x * x * S_of(x, Z)**pw * p_(x) * q_(x), 0, 12,
                            epsabs=1e-12, epsrel=1e-12, limit=200)[0]
    m1, m2 = I(f_, Hg) / I(f_, g_), I(Hf, g_) / I(f_, g_)
    assert abs(m1 - m2) < 1e-9 if pw == 2 else abs(m1 - m2) > 1e-2
    print(f"weight S^{pw}: <f|Hg>/<f|g> = {m1*HA:.6f} eV, <Hf|g>/<f|g> = {m2*HA:.6f} eV")

# ---- spectrum of the transformed radial operator for chi = phi/r^l (Chebyshev-Radau)
def radial(l, zeta, N=130, rmax=60.0):
    x = np.cos(2 * np.pi * np.arange(N + 1) / (2 * N + 1))
    dx = x[:, None] - x[None, :]
    np.fill_diagonal(dx, 1.0)
    w = 1 / np.prod(2 * dx, axis=1)
    D = w[None, :] / w[:, None] / dx
    np.fill_diagonal(D, 0.0)
    D = (D - np.diag(D.sum(axis=1))) * 2 / rmax
    rr = rmax * (1 + x) / 2
    u = u_of(rr, zeta)
    H = -0.5 * D @ D - ((l + 1) / rr + u)[:, None] * D + np.diag(U2_of(rr, Z, zeta) - u * l / rr)
    ev, vec = np.linalg.eig(H[1:, 1:])
    t = w / (-1 - x)
    t /= t.sum()
    keep = [i for i in np.argsort(ev.real) if -1 < ev[i].real < -0.04 and abs(ev[i].imag) < 1e-6]
    assert len(keep) == 3 - l
    for n, i in enumerate(keep, start=l + 1):
        v = np.concatenate(([0.0], vec[:, i]))
        v = (v / (t @ v)).real
        slope = t @ (D @ v)
        assert abs(ev[i].real + Z**2 / (2 * n * n)) < 1e-7
        assert abs(slope - (zeta - Z / (l + 1))) < 1e-5
        assert np.max(np.abs(v * S_of(rr, zeta) / S_of(0.0, zeta) - exact[n, l](rr))) < 1e-5
        print(f"zeta={zeta:g} {n}{'sp'[l]}: E = {ev[i].real*HA:.6f} eV (exact {-HA*Z**2/(2*n*n):.6f}),"
              f" c1 = {round(slope/BOHR, 5)+0.0:.5f} 1/A")
radial(0, Z); radial(1, Z); radial(0, 0.5)

# ---- Fourier tails of 1s: exact transforms, phi by its geometric series of exponentials
q = mp.mpf(1) / (A - 1)
ft_exp = lambda b, k: 8 * mp.pi * b / (b * b + k * k)**2
ft_phi = lambda k: (1 + q) * sum((-q)**n * ft_exp(1 + n * mp.mpf(A), k) for n in range(150))
k1, k2 = mp.mpf(200), mp.mpf(400)
p_psi = mp.log(ft_exp(1, k1) / ft_exp(1, k2), 2)
p_phi = mp.log(ft_phi(k1) / ft_phi(k2), 2)
assert abs(p_psi - 4) < 1e-3 and abs(p_phi - 6) < 1e-2
assert abs(ft_phi(k2) * k2**6 / (96 * mp.pi * c3_1s) - 1) < 2e-3
print(f"tail exponents: psi {float(p_psi):.4f}, phi {float(p_phi):.4f}")
kk = mp.mpf(50 * BOHR)
print(f"k = 50 1/A: psi^/psi(0) = {float(ft_exp(1, kk))*BOHR**3:.4e} A^3, phi^/phi(0) = "
      f"{float(ft_phi(kk))*BOHR**3:.4e} A^3, ratio = {float(ft_exp(1, kk)/ft_phi(kk)):.1f}")

# ---- 1s on a 3D grid: cosine collocation in one octant, Green-function iteration
def along(Mx, F, ax):
    return np.moveaxis(np.tensordot(Mx, F, axes=(1, ax)), 0, ax)
def all3(Mx, F):
    return along(Mx, along(Mx, along(Mx, F, 0), 1), 2)
def grid_energy(N, L, regular):
    x = (np.arange(N) + 0.5) * L / N
    k = np.pi * np.arange(N) / L
    nrm = np.where(k == 0, np.sqrt(1 / N), np.sqrt(2 / N))
    C = nrm * np.cos(np.outer(x, k))
    D = (-nrm * k * np.sin(np.outer(x, k))) @ C.T
    X = np.meshgrid(x, x, x, indexing='ij')
    rr = np.sqrt(X[0]**2 + X[1]**2 + X[2]**2)
    T = 0.5 * (k[:, None, None]**2 + k[None, :, None]**2 + k[None, None, :]**2)
    if regular:
        loc, wt = U2_of(rr, Z, Z), S_of(rr, Z)**2
        drift = [-u_of(rr, Z) * X[i] / rr for i in range(3)]
        V = lambda F: loc * F + sum(drift[i] * along(D, F, i) for i in range(3))
    else:
        loc, wt = -Z / rr, 1.0
        V = lambda F: loc * F
    E, VF = -0.4, V(np.exp(-0.3 * rr**2))
    for _ in range(150):
        F = -all3(C, all3(C.T, VF) / (T - E))
        TF = E * F - VF
        VF = V(F)
        E = np.sum(wt * F * (TF + VF)) / np.sum(wt * F * F)
        size = np.linalg.norm(F)
        res = np.linalg.norm(TF + VF - E * F) / size
        VF = VF / size
        if res < 1e-8:
            break
    assert res < 1e-8
    return E
def lattice_sum(s, t0=0.05):
    m = np.arange(-45, 46)
    th = lambda t: np.sum((-1.0)**np.abs(m) * np.exp(-t * m * m))
    body = quad(lambda t: t**(s - 1) * (th(t)**3 - 1), t0, 60, points=[0.5, 2, 8], limit=200)[0]
    return (body - t0**s / s) / gamma(s)
L1, L2 = lattice_sum(1), lattice_sum(2)
m = np.arange(-40, 41)
G = np.meshgrid(m, m, m, indexing='ij')
n2 = (G[0]**2 + G[1]**2 + G[2]**2).astype(float)
n2[40, 40, 40] = np.inf
assert abs(np.sum((1 - 2 * (np.abs(G[0] + G[1] + G[2]) % 2)) / n2**2) - L2) < 1e-5
rho0 = Z**3 / np.pi
Cb = -Z * rho0 * L1 / np.pi
Cr = -6 * c3_1s * rho0 * 8 * np.pi * L2 / (2 * np.pi)**4
print(f"L_1 = {L1:.5f}, L_2 = {L2:.5f}, psi(0)^2 = {rho0/BOHR**3:.5f} 1/A^3")
print(f"predicted: dE_bare = {Cb*HA/BOHR**2:.4f} eV/A^2 h^2, dE_reg = {Cr*HA/BOHR**4:.4f} eV/A^4 h^4")
box, err = 4.8 / BOHR, []
for N in (16, 32, 64):
    h = box / N
    eb, er = grid_energy(N, box, False) + Z**2 / 2, grid_energy(N, box, True) + Z**2 / 2
    err.append((eb, er))
    print(f"h = {h*BOHR:.3f} A: bare dE = {eb*HA:.4e} eV (pred {Cb*h**2*HA:.4e}),"
          f" reg dE = {er*HA:.4e} eV (pred {Cr*h**4*HA:.4e})")
ob, og = np.log2(err[1][0] / err[2][0]), np.log2(abs(err[1][1] / err[2][1]))
# leading-order predictions: relative corrections of order Z*h remain at the finest grid
assert 1.6 < ob < 2.3 and 3.0 < og < 5.0
assert abs(err[2][0] / (Cb * h**2) - 1) < 0.35 and abs(err[2][1] / (Cr * h**4) - 1) < 0.35
print(f"observed orders: bare {ob:.2f}, regularised {og:.2f}; error ratio at finest h = {err[2][0]/err[2][1]:.0f}")
print("tests ok")
```

It prints:

```
hartree = 27.211386 eV, bohr = 0.529177 A; Z = 1, a = 3
u0 = -1.88973 1/A, u1 = 7.14213 1/A^2, u2 = -6.74833 1/A^3
U2(0) = -95.2399 eV = -3.5000 hartree; U2'(0) = 205.688 eV/A
r = 0.01 A: -Z/r =  -1439.965 eV, U2 =  -93.188 eV
r = 0.10 A: -Z/r =   -143.996 eV, U2 =  -75.600 eV
r = 0.50 A: -Z/r =    -28.799 eV, U2 =  -29.828 eV
r = 1.00 A: -Z/r =    -14.400 eV, U2 =  -14.536 eV
1s: c2 = -3.57106 1/A^2, c3 = 2.24944 1/A^3; a=2: c3 = 0.00000 1/A^3
2s: c2 = -4.01745 1/A^2, c3 = 1.96826 1/A^3; a=2: c3 = -0.28118 1/A^3
operator identity, largest deviation = 3.4e-24 eV
detuned zeta = 0.5: r*U2 at r->0 = -7.1998 eV A
pair d = 1 A: u_B(d) = -0.009764 1/A, U2_B(d) = -14.5361 eV
W inner = -109.6354 eV, outer = -109.9166 eV, jump = 0.2812 eV
weight S^2: <f|Hg>/<f|g> = -10.580703 eV, <Hf|g>/<f|g> = -10.580703 eV
weight S^0: <f|Hg>/<f|g> = -9.763686 eV, <Hf|g>/<f|g> = -12.199380 eV
zeta=1 1s: E = -13.605693 eV (exact -13.605693), c1 = 0.00000 1/A
zeta=1 2s: E = -3.401423 eV (exact -3.401423), c1 = 0.00000 1/A
zeta=1 3s: E = -1.511744 eV (exact -1.511744), c1 = 0.00000 1/A
zeta=1 2p: E = -3.401423 eV (exact -3.401423), c1 = 0.94486 1/A
zeta=1 3p: E = -1.511744 eV (exact -1.511744), c1 = 0.94486 1/A
zeta=0.5 1s: E = -13.605693 eV (exact -13.605693), c1 = -0.94486 1/A
zeta=0.5 2s: E = -3.401423 eV (exact -3.401423), c1 = -0.94486 1/A
zeta=0.5 3s: E = -1.511744 eV (exact -1.511744), c1 = -0.94486 1/A
tail exponents: psi 3.9999, phi 6.0014
k = 50 1/A: psi^/psi(0) = 7.5774e-06 A^3, phi^/phi(0) = 4.7018e-08 A^3, ratio = 161.2
L_1 = -2.51936, L_2 = -3.86316, psi(0)^2 = 2.14806 1/A^3
predicted: dE_bare = 24.8049 eV/A^2 h^2, dE_reg = 13.7623 eV/A^4 h^4
h = 0.300 A: bare dE = 1.2939e+00 eV (pred 2.2324e+00), reg dE = 2.1145e-01 eV (pred 1.1147e-01)
h = 0.150 A: bare dE = 4.2807e-01 eV (pred 5.5811e-01), reg dE = 8.6305e-03 eV (pred 6.9671e-03)
h = 0.075 A: bare dE = 1.2301e-01 eV (pred 1.3953e-01), reg dE = 4.5129e-04 eV (pred 4.3545e-04)
observed orders: bare 1.80, regularised 4.26; error ratio at finest h = 273
tests ok
```
